# The asymmetric top in sphero-conal coordinates: Lamé polynomials

## 1. Premises and conventions

- The molecule is a free rigid body with principal moments $I_a<I_b<I_c$. Spins and nuclear exchange symmetry are not part of the model.
- Angular momenta are in units of $\hbar$. The rotational constants $A=\hbar^2/2I_a$, $B=\hbar^2/2I_b$, $C=\hbar^2/2I_c$ are energies, with $A>B>C$.
- Wave functions are single-valued functions of the orientation, so $J$ is an integer. Write $N=J(J+1)$.
- The letter $h$ denotes a separation constant, not Planck's constant.

The Hamiltonian is

$$H=AJ_a^2+BJ_b^2+CJ_c^2 .$$

Eliminate $J_c^2=\mathbf J^2-J_a^2-J_b^2$:

$$H=C\,\mathbf J^2+(A-C)\,G,\qquad G=J_a^2+k^2J_b^2, \tag{1}$$

$$k^2=\frac{B-C}{A-C}=\frac{1+\kappa}{2},\qquad \kappa=\frac{2B-A-C}{A-C}.$$

Here $\kappa$ is Ray's asymmetry parameter, and $0<k^2<1$. Put $k'^2=1-k^2$. An eigenvalue $h$ of $G$ at given $J$ yields the level

$$E=C\,J(J+1)+(A-C)\,h. \tag{2}$$

**Transfer to a sphere.** The body-fixed components obey $[J_a,J_b]=-iJ_c$ and its cyclic permutations. The operators $-J_a,-J_b,-J_c$ therefore obey the normal commutation rules, and $H$, being quadratic, is unchanged by this reversal of sign. At fixed $J$ and fixed space projection they act irreducibly on $2J+1$ states.

Irreducible representations of angular momentum with equal dimension are unitarily equivalent. We may thus replace $-\mathbf J$ by $\boldsymbol\ell=-i\,\mathbf r\times\nabla$, acting on the spherical harmonics of degree $J$ on the unit sphere. With the right-handed assignment $(x,y,z)=(b,c,a)$ the problem becomes

$$\boldsymbol\ell^2\psi=N\psi,\qquad G\psi=(\ell_z^2+k^2\ell_x^2)\,\psi=h\psi. \tag{3}$$

## 2. Sphero-conal coordinates

Let $s,c,d$ stand for the Jacobi functions $\operatorname{sn},\operatorname{cn},\operatorname{dn}$ of $(u,k)$, with quarter period $\mathcal K$. They satisfy

$$s'=cd,\quad c'=-sd,\quad d'=-k^2sc,\quad s^2+c^2=1,\quad d^2+k^2s^2=1.$$

On $[0,\mathcal K]$, $s$ rises from 0 to 1, and $d$ has no real zero. About $u=0$, $s$ is odd and $c,d$ are even. About $u=\mathcal K$, $c$ is odd and $s,d$ are even. Let $\bar s,\bar c,\bar d$ be the same functions of $(v,k')$, with quarter period $\mathcal K'$.

Define, for $0\le u<4\mathcal K$ and $-\mathcal K'<v<\mathcal K'$,

$$x=c\,\bar c,\qquad y=s\,\bar d,\qquad z=d\,\bar s. \tag{4}$$

The quadratic identities give $x^2+y^2+z^2=1$. Introduce

$$p=k^2s^2,\qquad q=\bar d^{\,2},\qquad w=q-p=k^2c^2+k'^2\bar c^2,$$

so that $0\le p\le k^2<q\le1$ and $w>0$. From (4), $pq=k^2y^2$ and $(1-p)(1-q)=k'^2z^2$. Hence

$$pq=k^2y^2,\qquad p+q=1+k^2y^2-k'^2z^2. \tag{5}$$

**Covering.** By (5), a point of the sphere fixes the quadratic $(\lambda-p)(\lambda-q)$. Its values at $\lambda=0,\,k^2,\,1$ are $k^2y^2$, $-k^2k'^2x^2$, $k'^2z^2$. For $xyz\ne0$ the signs alternate, so one root lies in $(0,k^2)$ and one in $(k^2,1)$. The signs of $x$ and $y$ select the quarter period of $u$, and the sign of $z$ selects that of $v$. Each open octant is covered once.

**Metric.** With subscripts $u,v$ for partial derivatives,

$$\mathbf r_u=(-sd\,\bar c,\;cd\,\bar d,\;-k^2sc\,\bar s),\qquad \mathbf r_v=(-c\,\bar s\bar d,\;-k'^2s\,\bar s\bar c,\;d\,\bar c\bar d).$$

Their scalar product is $scd\,\bar s\bar c\bar d\,(1-k'^2-k^2)=0$. For their lengths use

$$d^2\bar c^2+k^2c^2\bar s^2=(1-p)(1-\bar s^2)+(k^2-p)\bar s^2=w. \tag{6}$$

Then $\mathbf r_u^2=s^2w+c^2[(1-p)q-p(1-q)]=w$. The exchange $u\leftrightarrow v$, $k\leftrightarrow k'$ swaps $y$ with $z$ and preserves $w$, so $\mathbf r_v^2=w$ as well. The line element squared is $w\,(du^2+dv^2)$, and the area element is $w\,du\,dv$.

## 3. The two operators

The vectors $\mathbf r,\mathbf r_u,\mathbf r_v$ are mutually orthogonal, and at $u=v=0$ they point along $x,y,z$. By continuity $\mathbf r\times\mathbf r_u=\mathbf r_v$ and $\mathbf r\times\mathbf r_v=-\mathbf r_u$ throughout. The surface gradient is $(\mathbf r_u\partial_u+\mathbf r_v\partial_v)/w$, so

$$\boldsymbol\ell=-\frac{i}{w}\,(\mathbf r_v\,\partial_u-\mathbf r_u\,\partial_v).$$

The components of $\mathbf r_u$ and $\mathbf r_v$, with (6), give

$$z_v^2+k^2x_v^2=qw,\qquad z_u^2+k^2x_u^2=pw,\qquad z_uz_v+k^2x_ux_v=0.$$

Take a smooth test function $\chi$, periodic in $u$ and vanishing near $v=\pm\mathcal K'$. Each component of $\boldsymbol\ell$ is Hermitian, so

$$\langle\chi|G\psi\rangle=\langle\ell_z\chi|\ell_z\psi\rangle+k^2\langle\ell_x\chi|\ell_x\psi\rangle=\iint(q\,\chi_u^*\psi_u+p\,\chi_v^*\psi_v)\,du\,dv .$$

The sum over all three components gives in the same way

$$\langle\chi|\boldsymbol\ell^2\psi\rangle=\iint(\chi_u^*\psi_u+\chi_v^*\psi_v)\,du\,dv .$$

Integrate by parts, noting that $q$ is independent of $u$ and $p$ of $v$. Comparison with the area element $w\,du\,dv$ yields

$$\boldsymbol\ell^2=-\frac{\partial_u^2+\partial_v^2}{q-p},\qquad G=-\frac{q\,\partial_u^2+p\,\partial_v^2}{q-p}. \tag{7}$$

## 4. Separation

By (7), the two equations (3) read

$$\psi_{uu}+\psi_{vv}=-N(q-p)\psi,\qquad q\,\psi_{uu}+p\,\psi_{vv}=-h(q-p)\psi .$$

Subtract $p$ times the first from the second and divide by $q-p$. This gives $\psi_{uu}=(Np-h)\psi$, and the first equation then gives $\psi_{vv}=(h-Nq)\psi$. The coefficient in each depends on one variable. A product $\psi=L(u)\bar L(v)$ therefore solves (3) if

$$L''=\left[J(J+1)\,k^2\operatorname{sn}^2(u,k)-h\right]L, \tag{8}$$

$$\bar L''=\left[J(J+1)\,k'^2\operatorname{sn}^2(v,k')-(N-h)\right]\bar L. \tag{9}$$

Both are **Lamé equations** of degree $J$. The second has the complementary modulus and the eigenvalue $N-h$.

**Common algebraic form.** Let $P(\lambda)=\lambda(\lambda-k^2)(\lambda-1)$. The derivative rules give $p_u^2=4P(p)$ and $q_v^2=-4P(q)$, hence $p_{uu}=2P'(p)$ and $q_{vv}=-2P'(q)$. By the chain rule, (8) with $\lambda=p$ and (9) with $\lambda=q$ become the same equation,

$$4P\,\frac{d^2\Lambda}{d\lambda^2}+2P'\,\frac{d\Lambda}{d\lambda}=(N\lambda-h)\,\Lambda. \tag{10}$$

## 5. Lamé polynomials

Write (8) as $TL=hL$ with $T=-\partial_u^2+Nk^2s^2$. Consider the functions $f_m=g\,s^m$, where $g=d^\alpha c^\beta$, the exponents $\alpha,\beta$ are 0 or 1, and $\sigma=\alpha+\beta$. Direct differentiation gives

$$(s^m)''=m(m-1)s^{m-2}-m^2(1+k^2)s^m+k^2m(m+1)s^{m+2},$$

$$\frac{g'}{g}\,cd=-(\beta+\alpha k^2)s+\sigma k^2s^3,\qquad \frac{g''}{g}=-(\beta+\alpha k^2)+\sigma(\sigma+1)k^2s^2 .$$

Insert these in $f_m''=g''s^m+2m\,g'cd\,s^{m-1}+g\,(s^m)''$ and use $\alpha^2=\alpha$, $\beta^2=\beta$:

$$Tf_m=-m(m-1)f_{m-2}+\left[(m+\beta)^2+k^2(m+\alpha)^2\right]f_m+k^2\left[N-(m+\sigma)(m+\sigma+1)\right]f_{m+2}. \tag{11}$$

The first coefficient vanishes at $m=0$ and $m=1$. The last vanishes at $m+\sigma=J$. Choose $\gamma=0$ or 1 such that

$$J=\alpha+\beta+\gamma+2n,\qquad n=0,1,2,\dots$$

Then $f_\gamma,f_{\gamma+2},\dots,f_{\gamma+2n}$ span a space that $T$ maps into itself, and (11) is a tridiagonal matrix of order $n+1$. Its eigenfunctions are the **Lamé polynomials** of class $(\alpha\beta\gamma)$:

$$L=\operatorname{dn}^\alpha u\;\operatorname{cn}^\beta u\;\operatorname{sn}^\gamma u\;F(p), \tag{12}$$

with $F$ a polynomial of degree at most $n$.

**Distinct eigenvalues.** $T$ is symmetric on functions of period $4\mathcal K$, so it has $n+1$ independent eigenfunctions in this space, with real $h$. Within a class all have $L(0)=0$, or all have $L'(0)=0$. Two with equal $h$ would have zero Wronskian and be proportional. Each class thus has $n+1$ distinct eigenvalues.

**The second factor.** Up to a constant, (12) is

$$\Lambda=|1-\lambda|^{\alpha/2}\,|\lambda-k^2|^{\beta/2}\,\lambda^{\gamma/2}F(\lambda)$$

at $\lambda=p$. After division by the prefactor of $F$, equation (10) is an identity between rational functions of $\lambda$. It holds on $(0,k^2)$, hence also on $(k^2,1)$. Since $1-q=k'^2\bar s^2$ and $q-k^2=k'^2\bar c^2$, a solution of (9) with the same $h$ is $\bar L=\bar s^\alpha\bar c^\beta\bar d^{\,\gamma}F(q)$. By (4),

$$\psi=z^\alpha x^\beta y^\gamma\,F(p)F(q). \tag{13}$$

**Regularity.** $F(p)F(q)$ is a symmetric polynomial, hence a polynomial in $p+q$ and $pq$. By (5) it is a polynomial in $y^2$ and $z^2$. So $\psi$ is smooth on the whole sphere, and (3) extends by continuity from the open octants to every point. Thus $\psi$ is a spherical harmonic of degree $J$ and an eigenfunction of $G$.

**Completeness.** Count $n+1$ functions in each class.

- Even $J$: class $(000)$ has $J/2+1$, and $(011)$, $(101)$, $(110)$ have $J/2$ each.
- Odd $J$: classes $(100)$, $(010)$, $(001)$ have $(J+1)/2$ each, and $(111)$ has $(J-1)/2$.

Both totals are $2J+1$. Functions of different classes differ in parity under a reflection of $x$, $y$ or $z$, and those of one class differ in $h$. They are therefore orthogonal and form a basis. The Lamé polynomials give all levels of given $J$ through (2).

## 6. Classes and $D_2$ species

The half-turns $C_2^a,C_2^b,C_2^c$ about the principal axes commute with $H$ and, with the identity, form the group $D_2$. For integer $J$, $e^{i\pi\ell_z}=e^{-i\pi\ell_z}$, and likewise for $x$ and $y$, so the sign reversal of Section 1 leaves them unchanged.

Each half-turn reverses two coordinates and leaves $F(p)F(q)$ fixed. By (13) their characters are $(-1)^{\beta+\gamma}$, $(-1)^{\alpha+\gamma}$ and $(-1)^{\alpha+\beta}$. Label each B species by the axis whose half-turn has character $+1$.

| Class, even $J$ | Class, odd $J$ | $C_2^a$ | $C_2^b$ | $C_2^c$ | Species |
|---|---|---|---|---|---|
| (000) | (111) | $+$ | $+$ | $+$ | $\mathrm A$ |
| (011) | (100) | $+$ | $-$ | $-$ | $\mathrm B_a$ |
| (101) | (010) | $-$ | $+$ | $-$ | $\mathrm B_b$ |
| (110) | (001) | $-$ | $-$ | $+$ | $\mathrm B_c$ |

For $J\ge2$ the four classes correspond one to one to the four species. By the count in Section 5, $J=0$ has only species $\mathrm A$, and $J=1$ only the three B species.

## 7. Nodes and the order of the levels

**Within a class.** At $u=0$ and $u=\mathcal K$, either $L$ or $L'$ vanishes, as set by $\gamma$ and $\beta$ respectively. So (8) is a regular Sturm–Liouville problem on $[0,\mathcal K]$. By Sturm's oscillation theorem the number $\nu$ of interior zeros increases strictly with $h$.

Likewise (9) is such a problem on $[0,\mathcal K']$, with end conditions set by $\alpha$ and $\beta$. Its number $\mu$ of interior zeros increases strictly with $N-h$.

These zeros are roots of $F$ in $(0,k^2)$ and $(k^2,1)$, so $\nu+\mu\le n$. Order the eigenvalues of the class as $h_0<\dots<h_n$. Monotonicity requires $\nu_i\ge i$ and $\mu_i\ge n-i$. Together with the bound on the sum, this forces

$$\nu_i=i,\qquad \mu_i=n-i.$$

**Labels.** Let $K_a$ be the number of zeros of $L$ in $[0,2\mathcal K)$, and $K_c$ that of $\bar L$, continued to real $v$, in $[0,2\mathcal K')$. Reflection about the quarter period doubles the interior zeros, and the prefactors add zeros at 0 and at the quarter period:

$$K_a=2\nu+\beta+\gamma,\qquad K_c=2\mu+\alpha+\beta,\qquad K_a+K_c=J+\beta. \tag{14}$$

The characters of $C_2^a$ and $C_2^c$ are therefore $(-1)^{K_a}$ and $(-1)^{K_c}$.

The pair $(K_a,K_c)$ identifies the state: its sum gives $\beta$, the two parities then give $\gamma$ and $\alpha$, and $K_a$ gives $\nu$. Both labels lie between 0 and $J$. There are $J+1$ such pairs with sum $J$ and $J$ pairs with sum $J+1$. Since there are $2J+1$ states, each pair occurs once.

**Between classes.** Let $L_1,L_2$ be Lamé polynomials of the same $J$ with $h_2\le h_1$. By Sturm's comparison and separation theorems, $L_1$ has a zero in every interval $(u',u'']$ bounded by consecutive zeros of $L_2$. Both sets of zeros repeat with period $2\mathcal K$, so $K_a^{(1)}\ge K_a^{(2)}$.

Consequently a larger $K_a$ implies a larger $h$. The same argument applied to (9) shows that a smaller $K_c$ implies a larger $h$. Arrange the pairs as

$$(0,J),\ (1,J),\ (1,J-1),\ (2,J-1),\ \dots,\ (J,1),\ (J,0).$$

Each step raises $K_a$ by one or lowers $K_c$ by one, so each step raises $h$. The levels $J_{K_aK_c}$ therefore increase strictly with

$$\tau=K_a-K_c=-J,\,-J+1,\,\dots,\,J. \tag{15}$$

Levels of the same $J$ do not cross anywhere in $0<k^2<1$.

## 8. The Legendre limit

As $k\to0$, the top becomes prolate and

$$s\to\sin u,\quad c\to\cos u,\quad d\to1,\quad \bar s\to\tanh v,\quad \bar c,\bar d\to\operatorname{sech}v .$$

The coordinates (4) become polar coordinates about the $a$ axis, with $\varphi=u$ and $\cos\theta=\tanh v$. Also $q\to\sin^2\theta$.

The matrix (11) becomes triangular, with diagonal entries $(m+\beta)^2$. Its eigenvalues are continuous in $k^2$, so $h_\nu\to(2\nu+\beta+\gamma)^2=K_a^2$. Equation (8) becomes $L''=-K_a^2L$. With $t=\tanh v$ and $\partial_v=(1-t^2)\partial_t$, equation (9) becomes the associated Legendre equation

$$\frac{d}{dt}\left[(1-t^2)\frac{d\bar L}{dt}\right]+\left[J(J+1)-\frac{K_a^2}{1-t^2}\right]\bar L=0 .$$

The normalised $\psi$ thus tends to a multiple of $P_J^{K_a}(\cos\theta)\cos K_a\varphi$ for $\gamma=0$, or of $P_J^{K_a}(\cos\theta)\sin K_a\varphi$ for $\gamma=1$. The node count $K_a$ is the magnitude of the projection on the prolate axis. Exchanging (8) and (9) gives $N-h\to K_c^2$ in the oblate limit $k\to1$.

**First order in $k^2$.** With $\ell_\pm=\ell_x\pm i\ell_y$, the perturbation in (3) is

$$k^2\ell_x^2=\tfrac12k^2(\boldsymbol\ell^2-\ell_z^2)+\tfrac14k^2(\ell_+^2+\ell_-^2).$$

It preserves the class, and within a class the values $K_a^2$ are distinct. Nondegenerate perturbation theory therefore applies.

The first term contributes $k^2(N-K_a^2)/2$. The second changes the projection by two, so its expectation value vanishes unless $K_a=1$. With Condon–Shortley phases, $\langle1|\ell_+^2|{-1}\rangle=N$. The cosine and sine states are proportional to $|{-1}\rangle-|1\rangle$ and $|{-1}\rangle+|1\rangle$ respectively. Hence

$$h=K_a^2+k^2\left[\frac{N-K_a^2}{2}-(-1)^\gamma\,\frac N4\,\delta_{K_a,1}\right]+O(k^4). \tag{16}$$

By (2), the $K_a=1$ doublet is split by $(B-C)J(J+1)/2$ to this order.

## 9. Illustration: $J=2$ of a near-prolate rotor

Take a model radical for a fluorocarbon process plasma: a rigid, symmetric, bent $\mathrm{CF_2}$ unit. The given masses are $m_{\mathrm C}=$ 12 amu and $m_{\mathrm F}=$ 19 amu. The assumed bond length is $r_0=$ 1.3 Å and the assumed bond angle is $2\eta=$ 105°. All numbers below belong to this model.

About the centre of mass, with $a$ parallel to the F–F line and $b$ along the bisector,

$$I_a=\frac{2m_{\mathrm F}m_{\mathrm C}}{m_{\mathrm C}+2m_{\mathrm F}}\,r_0^2\cos^2\eta,\qquad I_b=2m_{\mathrm F}r_0^2\sin^2\eta,\qquad I_c=I_a+I_b .$$

Energies are quoted as frequencies, after division by $2\pi\hbar$. Then $A=$ 88.479 GHz, $B=$ 12.503 GHz and $C=$ 10.955 GHz. This gives $k^2=$ 0.01997 and $\kappa=$ −0.9601.

For $J=2$, three classes have $n=0$, and their $h$ is the diagonal entry of (11). In class $(000)$,

$$Tf_0=6k^2f_2,\qquad Tf_2=-2f_0+4(1+k^2)f_2 .$$

The secular equation is $h^2-4(1+k^2)h+12k^2=0$, with solutions

$$h_\pm=2(1+k^2)\pm2\sqrt{1-k^2+k^4},\qquad L_\pm=1-\tfrac12h_\pm\operatorname{sn}^2u .$$

The labels follow from (14) and the energies from (2). The last column uses the first-order value (16) in place of $h$.

| $\tau$ | Level | Species | $L$ | $h$ | $E$ (GHz) | First order (GHz) |
|---|---|---|---|---|---|---|
| $-2$ | $2_{02}$ | $\mathrm A$ | $L_-$ | $h_-$ | 70.350 | 70.374 |
| $-1$ | $2_{12}$ | $\mathrm B_c$ | $\operatorname{dn}u\operatorname{cn}u$ | $1+k^2$ | 144.802 | 144.802 |
| $0$ | $2_{11}$ | $\mathrm B_b$ | $\operatorname{dn}u\operatorname{sn}u$ | $1+4k^2$ | 149.446 | 149.446 |
| $1$ | $2_{21}$ | $\mathrm B_a$ | $\operatorname{cn}u\operatorname{sn}u$ | $4+k^2$ | 377.375 | 377.375 |
| $2$ | $2_{20}$ | $\mathrm A$ | $L_+$ | $h_+$ | 377.398 | 377.375 |

The energies rise with $\tau$, as (15) requires. The $K_a=1$ doublet is split by $3(B-C)=$ 4.644 GHz. The $K_a=2$ doublet is degenerate in first order. Expanding the square root gives $h_+-(4+k^2)=\tfrac34k^4+O(k^6)$. This leading term corresponds to 23.2 MHz, against 23.4 MHz from the closed form.

In class $(000)$, $F$ has the single root $\lambda=2k^2/h_\pm$.

- For $2_{02}$ the root is 0.6700, inside $(k^2,1)$, so $\nu=0$ and $\mu=1$. Its Legendre limit is the node of $P_2(\cos\theta)$ at $\sin^2\theta=2/3$.
- For $2_{20}$ the root is 0.00993, inside $(0,k^2)$, so $\nu=1$ and $\mu=0$. The node lies at $\operatorname{sn}^2u=2/h_+=$ 0.4975, and its Legendre limit is the node of $\cos2\varphi$ at $\sin^2\varphi=1/2$.